# Plasma density from the global power balance

## Model and conventions

A steady discharge makes electron–ion pairs as fast as it loses them, and each pair takes a definite mean energy out of the absorbed power. The plasma density therefore follows from the rate at which pairs reach the walls and from the energy spent per pair. The problems below derive both from six premises.

1. The plasma consists of electrons of mass $m$ and one species of singly charged positive ions of mass $M\gg m$. There are no negative ions. The gas atoms also have mass $M$, and their density $n_g$ is uniform and prescribed.
2. The electrons are Maxwellian at a uniform temperature $T_e$. They absorb the whole power $P_{\rm abs}$, and the discharge is steady.
3. Pairs are made by single electron impacts on ground-state atoms, and all pairs are lost at the walls. Energy spent on excitation leaves the discharge.
4. Atoms count as being at rest in collisions. Ions are born at rest, and ion pressure is left out of the ion momentum balance.
5. The electron and ion densities have a common value $n$, except in thin wall sheaths. The sheaths contain no collisions and no ionization.
6. The walls are insulating and unbiased, so each wall element receives equal fluxes of electrons and ions.

Units are SI, and $e$ is the elementary charge, taken positive. The electron temperature and all particle energies are written in volts: an energy $E$ in volts is $eE$ in joules, and $eT_e$ is Boltzmann's constant times the electron temperature in kelvins. The density at the centre of the discharge is $n_0$.

## Problem 1. Collision rates

An inelastic process with threshold energy $E_j$ has the assumed cross section

$$\sigma(\varepsilon)=\sigma_j\,\frac{\varepsilon-E_j}{E_j}\quad\text{for }\varepsilon>E_j,$$

and zero below threshold, where $\varepsilon$ is the electron energy. The model gas has two such processes, ionization ($j={\rm iz}$) and excitation ($j={\rm ex}$), with $E_{\rm ex}<E_{\rm iz}$. It also scatters electrons elastically and isotropically, with a constant cross section $\sigma_{\rm el}$. Find the rate coefficients $K=\langle\sigma v\rangle$ and the mean energy lost in an elastic collision.

**Solution.** The normalized Maxwellian energy distribution is $2\sqrt{\varepsilon/\pi}\;T_e^{-3/2}\exp(-\varepsilon/T_e)$, and the electron speed is $v=\sqrt{2e\varepsilon/m}$. Averaging $\sigma v$ over this distribution gives

$$K=\frac{\bar v}{T_e^2}\int_0^\infty\sigma(\varepsilon)\,\varepsilon\,\exp(-\varepsilon/T_e)\,d\varepsilon,\qquad \bar v=\sqrt{\frac{8eT_e}{\pi m}}.$$

For a threshold process, substitute $s=\varepsilon-E_j$. The integral of $s(s+E_j)\exp(-s/T_e)$ over positive $s$ is $2T_e^3+E_jT_e^2$, so

$$K_j=\sigma_j\,\bar v\left(1+\frac{2T_e}{E_j}\right)\exp\left(-\frac{E_j}{T_e}\right).\tag{1}$$

For the constant cross section the same average gives $K_{\rm el}=\sigma_{\rm el}\bar v$.

To first order in $m/M$, an electron scattered through an angle $\theta$ by an atom at rest loses the fraction $(2m/M)(1-\cos\theta)$ of its energy. Isotropic scattering averages this fraction to $2m/M$. The colliding electrons are distributed with the weight $\varepsilon\exp(-\varepsilon/T_e)$, whose mean energy is $2T_e$. The mean loss per elastic collision is therefore

$$E_{\rm el}=\frac{4m}{M}\,T_e.\tag{2}$$

## Problem 2. The flow of ions to a wall

Consider a cylindrical column of radius $R$ and length $L$, with $z$ measured along the axis from the midplane. Assume that there is no transport to the side wall and that the plasma is uniform over the cross section. The ions form a fluid of velocity $u$, slowed by the gas at a momentum-transfer frequency $\nu_m=n_gK_m$ with constant $K_m$. The electrons obey the Boltzmann relation $n=n_0\exp(\phi/T_e)$, where $\phi$ is the potential measured from the centre. Find the ion speed and the density at the edge of the quasi-neutral plasma.

**Solution.** Each electron ionizes at the frequency $\nu_{\rm iz}=n_gK_{\rm iz}$. Ion continuity and momentum balance read

$$\frac{d(nu)}{dz}=\nu_{\rm iz}n,\qquad \frac{d(Mnu^2)}{dz}=-en\frac{d\phi}{dz}-Mn\nu_mu.$$

Ionization adds no momentum, because ions are born at rest. Expand the left side of the second equation with the help of the first, and eliminate $\phi$ with the Boltzmann relation:

$$u\frac{du}{dz}=-\frac{eT_e}{M}\,\frac1n\frac{dn}{dz}-(\nu_{\rm iz}+\nu_m)u.$$

The coefficient of the density gradient defines the Bohm speed,

$$u_B=\sqrt{\frac{eT_e}{M}}.\tag{3}$$

Introduce the scaled quantities

$$y=\frac{n}{n_0},\qquad w=\frac{u}{u_B},\qquad \xi=\frac{\nu_{\rm iz}z}{u_B},\qquad \beta=1+\frac{K_m}{K_{\rm iz}}.$$

With a prime for $d/d\xi$, the two equations become

$$(yw)'=y,\qquad ww'=-\frac{y'}{y}-\beta w,\tag{4}$$

with $y=1$ and, by symmetry, $w=0$ at the midplane. The first gives $y'/y=(1-w')/w$. Inserting this into the second gives

$$w'=\frac{1+\beta w^2}{1-w^2}.\tag{5}$$

The velocity gradient diverges as $w$ approaches 1, so the quasi-neutral solution ends where the ions reach the Bohm speed. We take this point as the sheath edge.

For the density, divide $y'/y$ by $w'$ and integrate from the midplane:

$$\frac{d\ln y}{dw}=-\frac{(1+\beta)w}{1+\beta w^2},\qquad y=(1+\beta w^2)^{-(1+\beta)/(2\beta)}.$$

Setting $w=1$ gives the ratio of the sheath-edge density $n_s$ to the central density:

$$h=\frac{n_s}{n_0}=(1+\beta)^{-(1+\beta)/(2\beta)}.\tag{6}$$

Without gas friction, $\beta=1$ and $h=1/2$. No ions are made or lost in the sheath, so the ion flux at the wall equals the flux at the sheath edge, $\Gamma_s=hn_0u_B$.

## Problem 3. Particle balance

Write the total rate $S$ at which pairs are lost in terms of an effective area. Then find the condition that fixes $T_e$ in the column, and show that it does not fix $n_0$.

**Solution.** Let a vessel have wall pieces of area $A_k$, with ions entering each sheath at the speed $u_B$ and the density $h_kn_0$. Adding the fluxes gives

$$S=n_0u_BA_{\rm eff},\qquad A_{\rm eff}=\sum_k h_kA_k.\tag{7}$$

The column loses pairs at its two ends, so its effective area is $A_{\rm eff}=2\pi R^2h$.

In the steady state, production equals loss. With $N=\int n\,dV$ for the number of electrons in the plasma,

$$S=n_gK_{\rm iz}N.\tag{8}$$

In the column, the sheaths are thin, so the point $w=1$ must lie at $z=L/2$. Integrating the reciprocal of Eq. (5) gives the scaled distance from the midplane to that point:

$$G(\beta)=\int_0^1\frac{1-w^2}{1+\beta w^2}\,dw=\frac{1+\beta}{\beta^{3/2}}\arctan\sqrt\beta-\frac1\beta.$$

Equating it to the scaled half-length gives

$$\frac{n_gL\,K_{\rm iz}(T_e)}{2u_B(T_e)}=G(\beta),\qquad \beta=1+\frac{K_m}{K_{\rm iz}(T_e)}.\tag{9}$$

This is the particle balance of the column. To see that, integrate the first of Eqs. (4) from the midplane to the edge, which gives $\int y\,d\xi=h$. The mean density is then $\bar n=n_0h/G$. Put $N=\pi R^2L\bar n$ into Eq. (8) and equate the result to Eq. (7): the factor $n_0h$ cancels and Eq. (9) remains.

Production and loss are both proportional to $n_0$, so the density has dropped out. For a given gas, Eq. (9) determines $T_e$ from the product $n_gL$. It contains neither $n_0$ nor $P_{\rm abs}$.

## Problem 4. The collisional energy per pair

Find the energy $E_c$ that the electrons lose in collisions with the gas for each pair created.

**Solution.** Process $j$ occurs $n_gK_jN$ times per second in the whole plasma and costs the energy $eE_j$ each time. In an ionization the electron population loses $eE_{\rm iz}$, since the kinetic energy of the freed electron stays within that population. The collisional power is

$$P_c=e\,n_gN\,(K_{\rm iz}E_{\rm iz}+K_{\rm ex}E_{\rm ex}+K_{\rm el}E_{\rm el}).$$

Define $E_c$ by $P_c=eSE_c$ and use Eq. (8):

$$E_c=E_{\rm iz}+\frac{K_{\rm ex}}{K_{\rm iz}}E_{\rm ex}+\frac{K_{\rm el}}{K_{\rm iz}}\,\frac{4m}{M}T_e.\tag{10}$$

The gas density and the plasma profile have cancelled, so for a given gas $E_c$ is a function of $T_e$.

By Eq. (1), the number of excitations per ionization is

$$\frac{K_{\rm ex}}{K_{\rm iz}}=\frac{\sigma_{\rm ex}}{\sigma_{\rm iz}}\,\frac{1+2T_e/E_{\rm ex}}{1+2T_e/E_{\rm iz}}\,\exp\left(\frac{E_{\rm iz}-E_{\rm ex}}{T_e}\right).$$

The derivative of its logarithm with respect to $T_e$ is

$$(E_{\rm iz}-E_{\rm ex})\left[\frac{2}{(E_{\rm ex}+2T_e)(E_{\rm iz}+2T_e)}-\frac1{T_e^2}\right].$$

This is negative, because the product in the first denominator exceeds $4T_e^2$. Cooler electrons therefore spend more energy on excitation for each pair they make.

## Problem 5. The sheath voltage and the electron energy at the wall

Find the potential drop $V_s$ from the sheath edge to the wall, and the mean kinetic energy $E_e$ with which an electron arrives at the wall.

**Solution.** An electron at the sheath edge reaches the wall if its velocity $v_z$ toward the wall exceeds $v_c=\sqrt{2eV_s/m}$. The Maxwellian flux of such electrons is

$$\Gamma_e=n_s\sqrt{\frac{m}{2\pi eT_e}}\int_{v_c}^\infty v_z\exp\left(-\frac{mv_z^2}{2eT_e}\right)dv_z=n_s\sqrt{\frac{eT_e}{2\pi m}}\,\exp\left(-\frac{V_s}{T_e}\right).$$

Premise 6 requires $\Gamma_e=n_su_B$. The edge density cancels, and

$$V_s=\frac{T_e}{2}\ln\frac{M}{2\pi m}.\tag{11}$$

Now let $\varepsilon_z=mv_z^2/(2e)$ be the energy of motion normal to the wall. Since $v_z\,dv_z$ is proportional to $d\varepsilon_z$, the escaping flux is distributed as $\exp(-\varepsilon_z/T_e)$ for $\varepsilon_z>V_s$. Crossing the sheath subtracts $V_s$ from each electron's normal energy. What remains is an exponential distribution starting at zero, with mean $T_e$. The sheath leaves the two tangential velocity components unchanged, and each carries $T_e/2$ on average. Hence

$$E_e=2T_e.\tag{12}$$

## Problem 6. The energy handed to the ions

Let $E_i$ be the mean energy that the electrostatic field gives an ion between its birth and its arrival at the wall. Show that the electrons supply this energy, and evaluate it for the column.

**Solution.** The field does work on the ions at the rate $-e\int\boldsymbol\Gamma_i\cdot\nabla\phi\,dV$, where $\boldsymbol\Gamma_i$ is the ion flux and the integral includes the sheaths. By the divergence theorem,

$$eSE_i=e\int\phi\,\nabla\cdot\boldsymbol\Gamma_i\,dV-e\oint\phi\,\boldsymbol\Gamma_i\cdot d\mathbf A.$$

The divergence of the flux is the ionization rate per unit volume. Thus $E_i$ is the mean potential at birth minus the mean potential at arrival.

The electron flux has the same divergence, because particles are made in pairs. It also has the same normal component at the wall, by premise 6. The electron charge is opposite, so the electrons lose to the field the same power $eSE_i$ that the ions gain.

In the column, each ion gains $V_s$ in the sheath. In the quasi-neutral region $d\phi=T_e\,dn/n$, and the power per unit area given to the ions in one half of the column is

$$-eT_e\int u\,dn=-en_0u_BT_e\int_0^1w\,\frac{dy}{dw}\,dw=en_0u_BT_e\left(\int_0^1y\,dw-h\right).$$

The last step is an integration by parts. Dividing by $e\Gamma_s=ehn_0u_B$ and adding the sheath drop gives

$$E_i=V_s+\chi T_e,\qquad \chi=\frac1h\int_0^1(1+\beta w^2)^{-(1+\beta)/(2\beta)}\,dw-1.\tag{13}$$

Without gas friction, $\chi=\pi/2-1$.

To find where this energy goes, combine Eqs. (4) into an equation for the flux of directed kinetic energy:

$$\left(\tfrac12yw^3\right)'=-wy'-\left(\beta-\tfrac12\right)yw^2.$$

Integration from the midplane to the sheath edge gives

$$\chi=\frac12+\frac{\beta-\frac12}{h}\int_0^Gyw^2\,d\xi.$$

The first term is the directed energy $T_e/2$ of an ion moving at the Bohm speed. The second is positive. It is the energy taken out of the directed motion by friction with the gas and by mixing with ions born at rest. The ions therefore strike the wall with the directed energy $V_s+T_e/2$, while the electrons pay the larger amount $E_i$.

## Problem 7. The global power balance

Find $n_0$ in terms of the absorbed power. How do the density and the total ion current to the walls depend on that power?

**Solution.** The electrons gain $P_{\rm abs}$ and lose energy in three ways. Collisions with the gas take $eSE_c$, the kinetic energy delivered to the walls takes $eSE_e$, and work against the field takes $eSE_i$. In the steady state,

$$P_{\rm abs}=eSE_T,\qquad E_T=E_c+E_e+E_i.\tag{14}$$

Here $E_T$ is the total energy lost per electron–ion pair, in volts. The sheath drop is counted once: an escaping electron carries $2T_e+V_s$ across the sheath edge, of which $2T_e$ appears in $E_e$ and $V_s$ in $E_i$.

Inserting $S$ from Eq. (7) gives the central density:

$$\boxed{\,n_0=\frac{P_{\rm abs}}{e\,u_BA_{\rm eff}E_T}\,}\tag{15}$$

The total ion current to the walls is

$$I=eS=\frac{P_{\rm abs}}{E_T}.\tag{16}$$

Equations (15) and (16) hold under premises 1–6, with ions entering the sheaths at the Bohm speed. Equations (6), (9) and (13) rest in addition on the column model of Problem 2.

At fixed $T_e$, $A_{\rm eff}$ and $E_T$, the density is proportional to the absorbed power. In the column these three are fixed as soon as the gas, its density and the dimensions are chosen. Equation (9) sets $T_e$ and $\beta$ without reference to the power, and they in turn set $u_B$, $h$ and each term of $E_T$. The calculation thus has a definite order: particle balance gives the temperature, and power balance then gives the density.

## Problem 8. An electron cyclotron resonance argon source

An electron cyclotron resonance (ECR) source is driven at $f=$ 2.45 GHz and absorbs $P_{\rm abs}=$ 1000 W. It runs in argon at a pressure $p=$ 1 mTorr and a gas temperature $T_g=$ 300 K. The chamber has $R=$ 15 cm and $L=$ 30 cm, and the atomic mass is $M=$ 39.95 amu.

Take the magnetic field as uniform, axial and of resonant strength, and assume that it stops all transport to the side wall. Represent the gas by the following assumed parameters, so that the results are those of this model source.

| Assumed parameter | Value |
|---|---|
| Ionization threshold $E_{\rm iz}$ | 16 V |
| Ionization cross-section scale $\sigma_{\rm iz}$ | 3 × 10⁻²⁰ m$^2$ |
| Excitation threshold $E_{\rm ex}$ | 12 V |
| Excitation cross-section scale $\sigma_{\rm ex}$ | 2 × 10⁻²⁰ m$^2$ |
| Elastic cross section $\sigma_{\rm el}$ | 10⁻¹⁹ m$^2$ |
| Ion momentum-transfer coefficient $K_m$ | 10⁻¹⁵ m$^3$/s |

Find the magnetic field, the electron temperature, the energy per pair and the central density. Then find the ion current density and the directed ion energy at a floating wafer that forms part of an end wall.

**Solution.**

*Field and gas density.* Resonance means that the electron cyclotron frequency $eB/m$ equals $2\pi f$, so $B=2\pi fm/e=$ 87.5 mT. The magnetic force has no component along the field, so the axial equations of Problem 2 apply unchanged. The ideal gas law, with Boltzmann's constant $k_B$, gives $n_g=p/(k_BT_g)=$ 3.22 × 10¹⁹ m$^{-3}$.

*Particle balance.* Solving Eq. (9) numerically, with Eqs. (1) and (3), gives $T_e=$ 2.99 V. At this temperature $K_{\rm iz}=$ 2.28 × 10⁻¹⁶ m$^3$/s and $\beta=$ 5.39, and both sides of Eq. (9) equal 0.409.

*Loss to the walls.* The Bohm speed is $u_B=$ 2690 m/s. Equation (6) gives $h=$ 0.333, so the two ends have the effective area $A_{\rm eff}=$ 0.0471 m$^2$.

*Energy per pair.* There are 2.77 excitations per ionization, and Eq. (10) gives $E_c=$ 49.3 V. The sheath drop is $V_s=$ 14.0 V, and the integral in Eq. (13) gives $\chi=$ 0.919. Each loss channel takes a share of the power in proportion to its energy per pair.

| Channel | Energy per pair (V) | Power (W) |
|---|---|---|
| Ionization | 16 | 222 |
| Excitation | 33.2 | 461 |
| Elastic collisions | 0.0836 | 1.16 |
| Electrons at the wall, $E_e$ | 5.99 | 83.1 |
| Ion acceleration, $E_i$ | 16.8 | 233 |
| Total, $E_T$ | 72.0 | 1000 |

Excitation is the largest channel in this model. The ionization threshold accounts for 22.2 percent of the energy spent on each pair.

*Density.* Equation (15) gives

$n_0=$ **6.85 × 10¹⁷ m$^{-3}$**, or 6.85 × 10¹¹ cm$^{-3}$.

The mean density is $\bar n=n_0h/G=$ 5.58 × 10¹⁷ m$^{-3}$, and the sheath-edge density is $n_s=hn_0=$ 2.28 × 10¹⁷ m$^{-3}$. The central density is 2.13 percent of the gas density.

*At the wafer.* Equation (16) gives a total ion current of 13.9 A, shared equally by the two ends. The ion current density is $J=I/(2\pi R^2)=$ 9.82 mA/cm$^2$. The ions arrive with the directed energy $V_s+T_e/2=$ 15.5 V.

## Problem 9. Setting the power and the pressure of the source

(a) What absorbed power gives an ion current density of 15 mA/cm$^2$ in the model source at the same pressure, and what is the central density then?

(b) Return to 1000 W and raise the pressure to 2 mTorr at the same gas temperature. How do the central density and the ion current density change?

**Solution.** (a) The gas density is unchanged, so $T_e$, $h$ and $E_T$ keep their values. Equation (16) gives $P_{\rm abs}=2\pi R^2JE_T=$ 1530 W. The central density rises in proportion to the power, to 1.05 × 10¹⁸ m$^{-3}$. The directed ion energy stays at 15.5 V, because it is set by $T_e$ and the mass ratio.

(b) A new gas density requires a new solution of Eq. (9). Repeating the steps of Problem 8 gives the following values.

| Quantity | 1 mTorr | 2 mTorr |
|---|---|---|
| $T_e$ (V) | 2.99 | 2.54 |
| $u_B$ (m/s) | 2690 | 2480 |
| $h$ | 0.333 | 0.236 |
| $E_c$ (V) | 49.3 | 57.8 |
| $E_T$ (V) | 72.0 | 77.9 |
| $n_0$ (m$^{-3}$) | 6.85 × 10¹⁷ | 9.68 × 10¹⁷ |
| $J$ (mA/cm$^2$) | 9.82 | 9.08 |

The electron temperature falls. As Problem 4 showed, each pair then costs more excitation energy, and here this outweighs the decrease in $E_e+E_i$. The total $E_T$ rises, so by Eq. (16) the ion current density falls by 7.6 percent.

The product $u_BA_{\rm eff}$ falls by a larger factor than $E_T$ rises, so by Eq. (15) the central density increases by 41 percent. In this model source, more power raises the central density and the ion flux to the wafer in the same proportion, whereas this step in pressure raises the central density and lowers the flux.